Appendix: Limits and scaling of the electron-shuttle threshold

1. Model and conventions

A gold nanoparticle of mass m sits on soft linkers between a left and a right lead. Its displacement x is positive towards the right lead. One level takes part in transport and holds at most one extra electron. The bias is so large that electrons enter from the left and leave to the right, without reverse processes. The rates are

GL = G exp(−x/l), GR = G exp(x/l),

where l is the tunnelling length. The linkers give an angular frequency ω and a quality factor Q, so the friction force is −m(ω/Q)ẋ. With e > 0, the field pushes the extra electron to the right with force eE. The motion follows the mean occupation p; fluctuations of charge and position are left out.

The origin x = 0 is the rest position, in which the linkers balance the mean force eE/2. The rates are taken as equal there; section 6 lifts this premise. Then

m ẍ = −mω²x − m(ω/Q)ẋ + eE(p − 1/2),
ṗ = GL(1 − p) − GR p.

2. Dimensional analysis

The mechanical problem contains m, ω, Q, G, l and the force eE. Three independent dimensions leave three groups:

g = G/ω, ε = eE/(mω²l), Q.

Here ε is the displacement, in units of l, that the force eE causes statically. Every amplitude is l times a function of (g, ε, Q), and every current is eω times such a function.

3. The threshold

Near rest, with p = 1/2 + δ, the charge obeys

dδ/dt = −2Gδ − (G/l)x.

For motion at frequency ω, the part of the force eEδ in phase with the velocity is

+eEG ẋ/[l(4G² + ω²)].

It points along the velocity because the charge lags behind the displacement, and so acts as negative damping. Comparison with friction gives, for weak damping, the instability condition

eEG/[ml(4G² + ω²)] > ω/Q.

For any Q, use time in units of 1/ω and solutions exp(st). The characteristic equation is

(s² + s/Q + 1)(s + 2g) + εg = 0.

Its coefficients are positive, so the Routh–Hurwitz criterion leaves one condition for instability:

εQ > 4g + 1/g + 2/Q.

At equality the oscillation frequency is ω√(1 + 2g/Q). Dropping 2/Q recovers the weak-damping condition.

To first order in ε and 1/Q, the oscillating root has the growth rate

σ = (ω/2)[εg/(1 + 4g²) − 1/Q]

and the frequency shift +ωεg²/(1 + 4g²).

4. Regimes of the threshold

Tunnelling rate. Let Q be large enough to drop 2/Q.

Slow tunnelling, g ≪ 1: εQ > (1/g)(1 + 4g²). The charge hardly responds within a period.
Fast tunnelling, g ≫ 1: εQ > 4g[1 + 1/(4g²)]. The charge follows the position with little lag.

The two leading forms meet at g = 1/2, where the threshold has its minimum, εQ = 4. At fixed ε and Q, write φ = εQ − 2/Q. For φ > 4 the rest position is unstable in the window g₋ < g < g₊ with

g± = [φ ± √(φ² − 16)]/8.

For φ ≫ 4 the edges become g₋ ≈ 1/φ + 4/φ³ and g₊ ≈ φ/4 − 1/φ.

Quality factor. With S = 4g + 1/g, the critical value is

Qc = [S + √(S² + 8ε)]/(2ε).

Weak force, ε ≪ S²/8: Qc ≈ S/ε + 2/S.
Strong force, ε ≫ S²/8: Qc ≈ √(2/ε) + S/(2ε).

The crossover lies at ε = S²/8. In the strong-force limit the threshold reads eE/(ml) = 2(ω/Q)², and G has dropped out.

Field and tunnelling length. At fixed g, Q and mω², the critical field is proportional to l:

Ec = (mω²l/eQ)(4g + 1/g + 2/Q).

Equivalently, at fixed field the rest position is unstable for l below l* = lE/Ec, a length that does not depend on l.

Mass. At fixed stiffness k = mω², G and Q, g grows as √m. For large Q, Ec falls as 1/√m for a light particle and rises as √m for a heavy one. The minimum lies at m = k/(4G²).

5. The developed limit cycle

Let Q ≫ 1 and let the motion be x = X sin ωt with X ≫ l and X ≫ εl. Charge transfer is assumed to finish well before the turning points, so the speed there is taken as Xω. With u = x/l, the crossing depends on one parameter,

a = Gl/(Xω) = gl/X.

Current. On the way right the particle starts full. Its probability q = 1 − p of being empty is

q(u) = ∫ from −∞ to u of a exp(s) exp[−2a(sinh u − sinh s)] ds.

The mean number of additional electrons that enter during this crossing is N = ∫ a exp(−u) q(u) du. With the centre and the difference d of u and s as variables, the integral over the centre gives a Bessel function:

N(a) = 2a² ∫ from 0 to ∞ of exp(−d) K₀(4a sinh(d/2)) dd.

The return crossing is the mirror image, with full and empty exchanged, and adds N again. One further electron is loaded per cycle, hence

I = (eω/2π)[1 + 2N(a)].

With Euler's constant γ, the limits are

a ≪ 1: N ≈ 2a²[ln(1/a) − γ + 1/2], so I → eω/(2π);
a ≫ 1: N ≈ πa/2 − 1/2, so I → eGl/(2X).

The first is the shuttle current, one electron per period. In the second the particle conducts while it passes the centre. The leading forms meet at a = 1/π. At rest the current is eG/2, so the shuttle current exceeds it for g < 1/π.

Amplitude. The occupation lags behind its static value 1/[1 + exp(2u)]. The lag on both crossings gives the work eE l J(a) per cycle, with

J(a) = ∫ ds sech²s ∫ from s to ∞ of exp[−2a(sinh u − sinh s)] du.

Its limits are J ≈ 2[ln(1/a) − γ] for a ≪ 1 and J ≈ π/(4a) for a ≫ 1. Friction removes πmω²X²/Q per cycle, so

(X/l)² = (εQ/π) J(gl/X).

Shuttle regime, a ≪ 1: (X/l)² = (2εQ/π)Λ, with Λ = ln[X/(gl)] − γ. The mean release position is x = lΛ, and the premise on the turning points reads Λ ≪ X/l.

Conducting regime, a ≫ 1: X/l = εQ/(4g), hence a = 4g²/(εQ). This needs 4g ≪ εQ ≪ 4g², and therefore g ≫ 1. The current is I = 2eωg²/(εQ). Extrapolated to a = 1/π, this regime ends at εQ = 4πg². Thus for fast tunnelling the instability alone does not establish I = eω/(2π).

Coexistence. For slow tunnelling a developed cycle can exist below the threshold. Take assumed values g = 0.001 and εQ = 400. The rest position is stable, since the threshold exceeds 1/g = 1000. Yet the energy balance has a solution at X/l = 51.1, with Λ = 10.3. There the work grows with amplitude with logarithmic slope 1/Λ and the loss with slope 2, so the cycle is stable against slow changes of amplitude. Starting it from rest takes a finite push.

6. Offset from the symmetric position

Let the rates differ at the rest position x₀ = cl, with G still the common rate at x = 0. The charge then relaxes at the rate 2G cosh c, and its coupling to displacement is (G/l) sech c. The threshold becomes

εQ > (cosh c)/g + 4g cosh³c + (2/Q) cosh²c.

For small c it rises by (c²/2)(1/g + 12g + 4/Q). For large |c| it tends to

exp(|c|)/(2g) + (g/2)exp(3|c|) + exp(2|c|)/(2Q).

If the linkers are relaxed at x = 0 and nothing compensates the mean force, c solves c = ε/[1 + exp(2c)], which gives c ≈ ε/2 for small ε.

7. Numbers for a gold particle on soft linkers

The particle is a model with an assumed 1000 atoms of mass 196.97 amu each, so m = 3.27 × 10⁻²² kg. Further assumed parameters are the stiffness k = 1 N/m, Q = 100, G = 5 × 10⁹ s⁻¹ and E = 10⁸ V/m.

The tunnel gaps are modelled as rectangular vacuum barriers with the free-electron mass mₑ. Their height W is set equal to the Au(111) work function, 5.33 eV (compiled value, Patra 2017). The rate falls with gap width d as exp(−2d√(2mₑW)/ħ), so

l = ħ/[2√(2mₑW)] = 0.0423 nm.

The groups and the threshold follow:

ω = 5.53 × 10¹⁰ s⁻¹
g = 0.0904
ε = 0.379
εQ = 37.9
threshold value of εQ = 11.4
critical field Ec = 3.02 × 10⁷ V/m
critical quality factor Qc = 30.3
critical tunnelling length l* = 0.140 nm
unstable window of G = 1.46 × 10⁹ to 5.22 × 10¹¹ s⁻¹

The model particle is unstable at rest and lies on the slow-tunnelling side, g < 1/2. The first-order growth rate is σ = 6.41 × 10⁸ s⁻¹, which agrees with the root of the full cubic within one part in 20. At fixed k, G and Q, the mass for the lowest critical field corresponds to 3.06 × 10⁴ atoms.

For uncompensated linkers the offset is c = 0.160, and the threshold value of εQ changes to 11.6.

The shuttle-regime balance gives

X/l = 9.98
X = 0.422 nm
a = 0.00906
Λ = 4.13

Each gap at rest must exceed X. Following the sinusoidal motion instead of a constant speed changes the mean release position by less than one part in 20. At the turning point the larger tunnelling rate corresponds to ħG exp(X/l) = 70.9 meV; the one-way rates presume that the level lies further than this from both lead Fermi energies.

The current at rest is eG/2 = 0.401 nA. In the developed cycle eω/(2π) = 1.41 nA, and the relative correction 2N is 0.0015. For these parameters the instability therefore raises the current, and the cycle carries one electron per period up to that correction.